# Interlacing of CI Roots and Upper Bounds for Excited States: a program that tests the result

```python
"""
Result under test (Hylleraas-Undheim-MacDonald): if a trial space of n functions
is enlarged by one function, the old roots E_k and new roots F_k of the projected
Hamiltonian obey F_k <= E_k <= F_(k+1). Hence the k-th root of a symmetry sector
lies at or above the k-th exact level of that sector, or its continuum threshold
when the sector has fewer than k discrete levels.
Systems: BH valence CI (6-31G), hydrogen atom in Gaussians, a 1D Gaussian well.
Energies are in hartree (Eh) for atoms and molecules; the well uses hbar = m = 1.
"""
from itertools import combinations
from math import gamma
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh, eigh_tridiagonal
from pyscf import gto, scf, mcscf, ao2mo, symm, ci

EV = physical_constants["Hartree energy in eV"][0]


def check_interlacing(old, new, tol=1e-9):
    """Assert the two-sided inequality; return the number of inequalities."""
    n = len(old)
    assert len(new) == n + 1
    assert np.all(new[:n] <= old + tol)
    assert np.all(old <= new[1:] + tol)
    return 2 * n


# ---------- BH: integrals over the valence and virtual orbitals ----------
distance = 1.25
mol = gto.M(atom=[["B", (0, 0, 0)], ["H", (0, 0, distance)]], basis="6-31g",
            unit="Angstrom", symmetry="C2v", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-12
mf.kernel()
assert mf.converged
norb = mol.nao - 1
cas = mcscf.CASCI(mf, norb, 4)
h1, e_core = cas.get_h1eff()
h1 = np.array(h1)
eri = ao2mo.restore(1, np.array(cas.get_h2eff()), norb)
mo = np.array(mf.mo_coeff)
orb_irrep = np.array(symm.label_orb_symm(mol, mol.irrep_id, mol.symm_orb, mo))[1:]
# r x nabla about a point on the axis: its z part generates axial rotations
rot_orb = mo[:, 1:].T @ mol.intor("int1e_cg_irxp", comp=3)[2] @ mo[:, 1:]

# ---------- one-spin strings and matrices of a+_q a_p between them ----------
strings = list(combinations(range(norb), 2))
address = {s: i for i, s in enumerate(strings)}
ns = len(strings)
T = np.zeros((norb, norb, ns, ns))
for i, occ in enumerate(strings):
    for pos, p in enumerate(occ):
        rest = tuple(o for o in occ if o != p)
        for q in range(norb):
            if q not in rest:
                new_occ = tuple(sorted(rest + (q,)))
                sign = (-1) ** (pos + new_occ.index(q))
                T[q, p, address[new_occ], i] = sign


def pair_product(left, right):
    """Sum over orbital pairs of (alpha matrix) x (beta matrix)."""
    m = left.reshape(norb**2, ns**2).T @ right.reshape(norb**2, ns**2)
    return m.reshape(ns, ns, ns, ns).transpose(0, 2, 1, 3).reshape(ns**2, ns**2)


one = np.eye(ns)
G = np.tensordot(eri, T, axes=([2, 3], [0, 1]))
same_spin = np.tensordot(h1, T, axes=([0, 1], [0, 1]))
same_spin = same_spin + 0.5 * np.matmul(T, G).sum(axis=(0, 1))
same_spin -= 0.5 * np.tensordot(np.einsum("pqqs->ps", eri), T, axes=([0, 1], [0, 1]))
H = np.kron(same_spin, one) + np.kron(one, same_spin) + pair_product(T, G)
H += e_core * np.eye(ns**2)
assert np.abs(H - H.T).max() < 1e-9

# total spin squared (Ms = 0) and squared axial angular momentum
spin2 = 2 * np.eye(ns**2) - pair_product(T.transpose(1, 0, 2, 3), T)
rot = np.tensordot(rot_orb, T, axes=([0, 1], [0, 1]))
K = np.kron(rot, one) + np.kron(one, rot)
label_op = spin2 + K.T @ K

string_irrep = np.array([orb_irrep[a] ^ orb_irrep[b] for a, b in strings])
string_level = np.array([sum(o >= 2 for o in s) for s in strings])
det_irrep = (string_irrep[:, None] ^ string_irrep[None, :]).ravel()
det_level = (string_level[:, None] + string_level[None, :]).ravel()


def sector(irrep, label):
    """Orthonormal symmetry functions ordered by excitation level.
    S(S+1) + Lambda^2 = label singles out singlets with one value of Lambda."""
    blocks, levels = [], []
    for level in range(5):
        idx = np.where((det_irrep == irrep) & (det_level == level))[0]
        if len(idx) == 0:
            continue
        w, v = np.linalg.eigh(label_op[np.ix_(idx, idx)])
        keep = np.abs(w - label) < 1e-5
        block = np.zeros((ns**2, keep.sum()))
        block[idx] = v[:, keep]
        blocks.append(block)
        levels += [level] * int(keep.sum())
    basis = np.hstack(blocks)
    h_basis = H @ basis
    h_sector = basis.T @ h_basis
    # the Hamiltonian must not lead out of the sector
    assert np.abs(h_basis - basis @ h_sector).max() < 1e-5
    return h_sector, np.array(levels)


irrep_id = dict(zip(mol.irrep_name, mol.irrep_id))
H_sigma, lev_sigma = sector(irrep_id["A1"], 0)
H_pi, lev_pi = sector(irrep_id["B1"], 1)
N = len(lev_sigma)

# interlacing while the functions enter one at a time
count = 0
previous = np.linalg.eigvalsh(H_sigma[:1, :1])
for n in range(2, N + 1):
    current = np.linalg.eigvalsh(H_sigma[:n, :n])
    count += check_interlacing(previous, current)
    previous = current

fci, psi = np.linalg.eigh(H_sigma)
names = ["HF", "CIS", "CISD", "CISDT", "FCI"]
dims = [int((lev_sigma <= x).sum()) for x in range(5)]
roots = [np.linalg.eigvalsh(H_sigma[:d, :d]) for d in dims]
for r, d in zip(roots, dims):
    assert np.all(r >= fci[:d] - 1e-9)
    assert np.all(r <= fci[N - d:] + 1e-9)

# independent programs for HF, CISD and full CI ground energies
assert abs(roots[0][0] - mf.e_tot) < 1e-7
cisd = ci.CISD(mf, frozen=1)
cisd.conv_tol = 1e-10
cisd.kernel()
assert abs(roots[2][0] - cisd.e_tot) < 1e-6
assert abs(fci[0] - cas.kernel()[0]) < 1e-6

# adjoin three exact vectors to the CISD space: its lowest roots become exact
d2 = dims[2]
Q, _ = np.linalg.qr(np.hstack([np.eye(N)[:, :d2], psi[:, :3]]))
enlarged = np.linalg.eigvalsh(Q.T @ H_sigma @ Q)
assert np.allclose(enlarged[:3], fci[:3], atol=1e-8)
assert np.all(enlarged[:d2] <= roots[2] + 1e-9)
assert np.all(roots[2] <= enlarged[3:] + 1e-9)

# best function orthogonal to HF is no bound for the second level
no_hf = np.linalg.eigvalsh(H_sigma[1:, 1:])[0]
assert fci[0] < no_hf < fci[1] - 1e-6

# a root of another sector does not bound the second sigma level
n_pi = int((lev_pi <= 2).sum())
pi_cisd = np.linalg.eigvalsh(H_pi[:n_pi, :n_pi])[0]
pi_fci = np.linalg.eigvalsh(H_pi)[0]
assert pi_fci <= pi_cisd < fci[1]

print(f"BH distance {distance:.2f} angstrom; correlated orbitals {norb}")
print(f"determinants {ns**2}; singlet Sigma+ functions {N}")
print(f"BH interlacing inequalities tested: {count}")
print("BH singlet Sigma+ roots 1,2,3 (Eh), by CI space and dimension")
for name, d, r in zip(names, dims, roots):
    print(f"  {name:5s} {d:4d} " + " ".join(f"{x:12.6f}" for x in r[:3]))
err = roots[2][:3] - fci[:3]
print("CISD minus FCI, roots 1,2,3 (Eh): " + " ".join(f"{x:.6f}" for x in err))
print("CISD minus FCI, roots 1,2,3 (eV): " + " ".join(f"{x*EV:.4f}" for x in err))
print("CISD + 3 exact vectors, lowest roots (Eh): "
      + " ".join(f"{x:.6f}" for x in enlarged[:3]))
print(f"lowest root with HF function removed: {no_hf:.6f} Eh")
print(f"  its distance below FCI root 2: {fci[1]-no_hf:.6f} Eh")
print(f"lowest singlet Pi root: CISD {pi_cisd:.6f}, FCI {pi_fci:.6f} Eh")

# ---------- hydrogen atom: exact levels known, infinite-dimensional space ----------
exponents = 0.004 * 3.0 ** np.arange(10)


def hydrogen_roots(l, n):
    """Roots for radial functions r^l exp(-a r^2) with the first n exponents."""
    a = exponents[:n, None]
    b = exponents[None, :n]
    p = a + b
    S = 0.5 * gamma(l + 1.5) / p ** (l + 1.5)
    kinetic = (2 * l + 3) * a * b / p * S
    attraction = -0.5 * gamma(l + 1) / p ** (l + 1)
    norm = 1 / np.sqrt(np.diag(S))
    scale = np.outer(norm, norm)
    return eigh((kinetic + attraction) * scale, S * scale, eigvals_only=True)


tables = {}
for l in (0, 1):
    tables[l] = [hydrogen_roots(l, n) for n in range(1, 11)]
    for old, new in zip(tables[l][:-1], tables[l][1:]):
        check_interlacing(old, new)
    for r in tables[l]:
        exact = -0.5 / (np.arange(1, len(r) + 1) + l) ** 2
        assert np.all(r > exact - 1e-10)
    exact3 = -0.5 / (np.arange(1, 4) + l) ** 2
    assert np.all(np.abs(tables[l][-1][:3] - exact3) < 5e-3)

print("H atom Gaussian exponents (bohr^-2): "
      f"{exponents[0]:.3f} times powers of {exponents[1]/exponents[0]:.0f}")
print("H atom s roots 1,2,3 (Eh) for n functions")
for n, r in enumerate(tables[0], 1):
    print(f"  n={n:2d} " + " ".join(f"{x:11.6f}" for x in r[:3]))
print("  exact " + " ".join(f"{-0.5/k**2:10.6f}" for k in (1, 2, 3)))
print("H atom p roots 1,2 (Eh), n=10: "
      + " ".join(f"{x:.6f}" for x in tables[1][-1][:2]))
print("  exact p levels (Eh): " + " ".join(f"{-0.5/k**2:.6f}" for k in (2, 3)))
gap = tables[0][3][1] - tables[0][3][0]
exact_gap = 0.5 - 0.125
assert gap < exact_gap
print(f"H atom 1s-2s gap: n=4 {gap:.6f}, exact {exact_gap:.6f} Eh")

# ---------- well V = -exp(-x^2): even sector with one bound state ----------
well_exp = 2.0 / 4.0 ** np.arange(10)


def well_roots(n):
    a = well_exp[:n, None]
    b = well_exp[None, :n]
    p = a + b
    S = np.sqrt(np.pi / p)
    energy = a * b / p * S - np.sqrt(np.pi / (p + 1))
    norm = 1 / np.sqrt(np.diag(S))
    scale = np.outer(norm, norm)
    return eigh(energy * scale, S * scale, eigvals_only=True)


well = [well_roots(n) for n in range(1, 11)]
for old, new in zip(well[:-1], well[1:]):
    check_interlacing(old, new)
    assert new[1] > 0
step = 0.02
x = (np.arange(3000) + 0.5) * step
diagonal = 1 / step**2 - np.exp(-x**2)
diagonal[0] -= 0.5 / step**2
grid = eigh_tridiagonal(diagonal, np.full(len(x) - 1, -0.5 / step**2),
                        eigvals_only=True, select="i", select_range=(0, 1))
assert grid[0] < 0 < grid[1]
# the grid energy itself carries an error of order step^2
assert -1e-4 < well[-1][0] - grid[0] < 5e-3
print("well, even roots 1,2 (hbar=m=1), threshold 0")
for n in (3, 6, 10):
    print(f"  n={n:2d} {well[n-1][0]:.6f} {well[n-1][1]:.3e}")
print(f"  grid value of the one even bound level: {grid[0]:.5f}")

print("verified")
```

Output:

```
BH distance 1.25 angstrom; correlated orbitals 10
determinants 2025; singlet Sigma+ functions 190
BH interlacing inequalities tested: 35910
BH singlet Sigma+ roots 1,2,3 (Eh), by CI space and dimension
  HF       1   -25.108858
  CIS      9   -25.108858   -24.706471   -24.507508
  CISD    55   -25.169182   -24.866061   -24.764129
  CISDT  127   -25.170133   -24.883562   -24.780603
  FCI    190   -25.171887   -24.895599   -24.781896
CISD minus FCI, roots 1,2,3 (Eh): 0.002705 0.029538 0.017767
CISD minus FCI, roots 1,2,3 (eV): 0.0736 0.8038 0.4835
CISD + 3 exact vectors, lowest roots (Eh): -25.171887 -24.895599 -24.781896
lowest root with HF function removed: -24.902958 Eh
  its distance below FCI root 2: 0.007358 Eh
lowest singlet Pi root: CISD -25.033318, FCI -25.056926 Eh
H atom Gaussian exponents (bohr^-2): 0.004 times powers of 3
H atom s roots 1,2,3 (Eh) for n functions
  n= 1   -0.094925
  n= 2   -0.166598   -0.055990
  n= 3   -0.260955   -0.083104   -0.041534
  n= 4   -0.366437   -0.105506   -0.049425
  n= 5   -0.447293   -0.117732   -0.052843
  n= 6   -0.484541   -0.122964   -0.054516
  n= 7   -0.496379   -0.124464   -0.054924
  n= 8   -0.499208   -0.124827   -0.055040
  n= 9   -0.499825   -0.124903   -0.055060
  n=10   -0.499947   -0.124919   -0.055065
  exact  -0.500000  -0.125000  -0.055556
H atom p roots 1,2 (Eh), n=10: -0.124972 -0.055342
  exact p levels (Eh): -0.125000 -0.055556
H atom 1s-2s gap: n=4 0.260931, exact 0.375000 Eh
well, even roots 1,2 (hbar=m=1), threshold 0
  n= 3 -0.477272 4.139e-01
  n= 6 -0.477275 3.934e-03
  n=10 -0.477275 1.430e-05
  grid value of the one even bound level: -0.47740
verified
```
